# Intrinsic magnetoresistance from the size dependence of edge-shunted circular junctions

## The straight line and the meaning of its intercept

A magnetic tunnel junction is taken here as a circular pillar of electrical diameter $D$, in which a thin insulating barrier separates two metallic magnetic electrodes. Its resistance is $R_P$ when the two magnetizations are parallel and $R_{AP}$ when they are antiparallel. The measured magnetoresistance ratio is

$$
T=\frac{R_{AP}-R_P}{R_P}. \tag{1}
$$

It is a pure number, and $T=1.5$ is the same as 150 %. The barrier alone, without any conduction along its edge, has a parallel resistance-area product $r$ and an antiparallel product $r_{AP}$. The intrinsic ratio is defined from these:

$$
m=\frac{r_{AP}-r}{r},\qquad r_{AP}=r(1+m),\qquad m>0. \tag{2}
$$

A resistance-area product is the resistance of a piece of barrier multiplied by its area, so a barrier of area $A$ has conductance $A/r$ in the parallel state and $A/r_{AP}$ in the antiparallel state.

Current can also pass from one electrode to the other along the sidewall, for instance through a conducting film left there when the pillar was etched. This path is given a conductance $g$ per unit length of perimeter. Three assumptions are made about it. It is proportional to the perimeter, with the same $g$ for every diameter. It is ohmic, which is needed only if the reading voltage differs between junctions or states. It is state-independent, which means that $g$ does not change when a magnetization is reversed. The barrier is likewise assumed to have the same $r$ and $m$ at every diameter, and both states are read at the same voltage.

Convenient units are $\Omega\,\mu\mathrm{m}^2$ for $r$, $\mu\mathrm{S}/\mu\mathrm{m}$ for $g$ and nm for $D$. The product $gr$ is a length, because a conductance per length multiplies a resistance times an area. The word "linear" is used below for a straight line with an intercept, not for proportionality.

The electrodes conduct far better than the barrier, so each is treated as an equipotential. The barrier and the sidewall path then connect the same two potentials. Their currents add at equal voltage, and therefore their conductances add. The disc has area $\pi D^2/4$ and perimeter $\pi D$, which gives

$$
G_P=\frac{\pi D^2}{4r}+\pi gD, \tag{3}
$$

$$
G_{AP}=\frac{\pi D^2}{4r(1+m)}+\pi gD. \tag{4}
$$

The second term is the same in both lines because the shunt is state-independent. The resistances in (1) are the reciprocals of these conductances. Substituting $R=1/G$ and multiplying numerator and denominator by $G_PG_{AP}$ gives

$$
T=\frac{1/G_{AP}-1/G_P}{1/G_P}
=\frac{G_P-G_{AP}}{G_{AP}},
\qquad
\frac1T=\frac{G_{AP}}{G_P-G_{AP}}. \tag{5}
$$

The shunt cancels in the denominator of the last expression. What remains is the difference of the two barrier terms:

$$
G_P-G_{AP}
=\frac{\pi D^2}{4r}\left(1-\frac1{1+m}\right)
=\kappa D^2,\qquad
\kappa=\frac{\pi m}{4r(1+m)}. \tag{6}
$$

The numerator of $1/T$ still contains the shunt. Dividing its two terms separately by $\kappa D^2$ gives

$$
\frac{1}{\kappa D^2}\,\frac{\pi D^2}{4r(1+m)}
=\frac{4r(1+m)}{\pi m}\,\frac{\pi}{4r(1+m)}
=\frac1m,
$$

$$
\frac{\pi gD}{\kappa D^2}
=\frac{4r(1+m)}{\pi m}\,\frac{\pi g}{D}
=\frac{4gr(1+m)}{m}\,\frac1D .
$$

The sum of the two is the required result:

$$
\boxed{\;\frac1T=\frac1m+\frac sD,\qquad
s=\frac{4gr(1+m)}{m}\;} \tag{7}
$$

No expansion in a small shunt has been made. Within the stated assumptions, a plot of $1/T$ against $1/D$ is a straight line for any strength of the shunt, and the reciprocal of its intercept is the intrinsic ratio.

The intercept belongs to the limit of large diameter. There the area grows as $D^2$ and the perimeter only as $D$, so the edge carries a vanishing share of the current. The same fact shows how the ratio falls in small junctions. Taking $1/m$ out of (7) as a factor gives

$$
T=\frac{m}{1+D_h/D},\qquad D_h=4gr(1+m). \tag{8}
$$

At $D=D_h$ the measured ratio is half the intrinsic one. Equating the two terms of (4) gives this same diameter, so the ratio is halved when the edge conducts as well as the antiparallel barrier. The fractional loss is

$$
\frac{m-T}{m}=\frac{D_h}{D+D_h}.
$$

For $D\ll D_h$ the model gives $T\simeq mD/D_h=D/s$, a ratio proportional to diameter. Since $D_h$ grows with $m$ at fixed $gr$, a junction with a high intrinsic ratio loses a larger fraction of it. Its antiparallel barrier conducts weakly and is more easily bypassed. Writing (7) as $1/T=1/m+(4gr/D)(1+1/m)$ also shows that $T<D/(4gr)$, however large $m$ is.

The reciprocal has to be plotted because $T$ itself is not linear in $x=1/D$. From (8), $T=m/(1+D_hx)$, and its second derivative $2mD_h^2/(1+D_hx)^3$ is positive. A line through two points of such a convex curve lies below the curve outside the interval between them. Its extrapolation to $x=0$ therefore falls below $m$. For $m=150\,\%$ and $D_h=5$ nm, the ratios at 20 and 30 nm are 120.00 % and 128.57 %. The two values of $x$ are 0.0500 and 0.0333 $\mathrm{nm}^{-1}$, so reaching zero from the second point takes twice the step between them. The line through $T$ gives $128.57+2(128.57-120.00)=145.7\,\%$, which is 4.3 percentage points too low. The line through $1/T$ has no such error.

It is useful to ask how much a straight plot proves. Let the perimeter law be dropped, and let the shunt be any state-independent conductance $S(D)$. Equation (5) holds as before, and so does (6), because $S$ cancels in the difference. Replacing $\pi gD$ by $S$ in the numerator gives

$$
\frac1T-\frac1m=\frac{S(D)}{\kappa D^2}. \tag{9}
$$

Suppose that the data follow a straight line $1/T=c+s'/D$ over some range of diameters. Solving (9) for the shunt gives

$$
S(D)=\kappa D^2\left(c-\frac1m+\frac{s'}D\right)
=\beta D^2+\alpha D,
$$

$$
\beta=\kappa\left(c-\frac1m\right),\qquad \alpha=\kappa s'. \tag{10}
$$

So a straight plot is compatible with a perimeter part $\alpha D$ and an area part $\beta D^2$, and with no other dependence over that range. The intercept equals $1/m$ if and only if $\beta=0$. A shunt independent of size, by contrast, would give a term in $1/D^2$ and a curved plot.

The area part is the important exception. Let a state-independent leak of conductance $g_a$ per unit area pass through the barrier itself, for example through defects spread evenly over it. Then $S=\pi g_aD^2/4+\pi gD$, and (9) gives the intercept

$$
c=\frac1m+\frac{\pi g_a}{4\kappa}
=\frac1m+\frac{g_ar(1+m)}{m}. \tag{11}
$$

The line is still straight and its slope is unchanged, but $1/c$ is smaller than $m$. No set of diameters can expose this leak through the straightness of the plot, because it scales as the barrier does. If the same line continues to large diameters, the reciprocal of its intercept is the ratio of a very large junction. This is the intrinsic ratio of the barrier if nothing but the edge shunts it.

The assumption of state independence can be examined separately. If the edge had conductances $g_P$ and $g_{AP}$ in the two states, the difference would become

$$
G_P-G_{AP}=\kappa D^2+\pi(g_P-g_{AP})D. \tag{12}
$$

For shunts proportional to perimeter, $(G_P-G_{AP})/D^2$ is thus independent of diameter if and only if the edge is state-independent. This check is blind to the leak of (11), which cancels in the difference.

Some consequences of (7) serve in the analysis of data. Multiplying it by $D$ gives $D/T=D/m+s$. Writing this for two diameters $D_1\neq D_2$ and subtracting removes $s$:

$$
\frac{D_1}{T_1}-\frac{D_2}{T_2}=\frac{D_1-D_2}{m},
\qquad
m=\frac{D_1-D_2}{D_1/T_1-D_2/T_2}. \tag{13}
$$

Two sizes are therefore enough to find $m$ when the model holds. At least three are needed to see whether the plot is straight.

The slope does not give $g$ and $r$ separately. Solving the second part of (7) for their product, with $c=1/m$, gives

$$
gr=\frac{sm}{4(1+m)}=\frac{s}{4(1+c)}. \tag{14}
$$

The ratio $T$ is dimensionless, so it can contain the two quantities only through the length $gr$ divided by $D$. To separate them one needs a conductance. Dividing (3) by the area gives

$$
\frac{4G_P}{\pi D^2}=\frac1r+\frac{4g}{D}. \tag{15}
$$

This is a second straight line in $1/D$, with intercept $1/r$ and slope $4g$.

The ratio is sometimes defined with the larger resistance in the denominator, $T'=(R_{AP}-R_P)/R_{AP}$. Since $R_{AP}=(1+T)R_P$, it follows that $T'=T/(1+T)$ and

$$
\frac1{T'}=1+\frac1T=1+\frac1m+\frac sD. \tag{16}
$$

The plot is again straight with the same slope, but its intercept $c'$ is larger by one. The intrinsic ratio in the sense of (2) is then $m=1/(c'-1)$.

The circle enters only through its ratio of perimeter to area, $\pi D/(\pi D^2/4)=4/D$. For another shape with perimeter $p$ and area $A$, the same steps give

$$
\frac1T=\frac1m+\frac{gr(1+m)}{m}\,\frac pA .
$$

The proper abscissa is then $p/A$. A family of ellipses of one fixed aspect ratio still gives a straight line against the reciprocal of either axis, because $p/A$ is inversely proportional to size at fixed shape.

## Recovering the ratio from a set of junctions

The symbols carried over are the diameter $D$, the measured ratio $T=(R_{AP}-R_P)/R_P$, the intrinsic ratio $m$, the parallel resistance-area product $r$ and the edge conductance per perimeter $g$. For a state-independent edge the results are

$$
\frac1T=\frac1m+\frac sD,\quad
s=\frac{4gr(1+m)}m,\quad
G_P-G_{AP}=\kappa D^2,
$$

with $\kappa=\pi m/[4r(1+m)]$. The intercept of $1/T$ against $1/D$ is called $c$, and $m=1/c$.

For a worked example take $r=10\ \Omega\,\mu\mathrm m^2$, $m=150\,\%$ and $g=50\ \mu\mathrm S/\mu\mathrm m$. At $D=20$ nm the area is $3.1416\times10^{-4}\ \mu\mathrm m^2$ and the perimeter is $0.062832\ \mu\mathrm m$. The barrier conducts $31.416\ \mu\mathrm S$ in the parallel state and, after division by $1+m=2.5$, $12.566\ \mu\mathrm S$ in the antiparallel state. The edge adds $3.142\ \mu\mathrm S$ to each. The totals are 34.558 and $15.708\ \mu\mathrm S$, so $T=34.558/15.708-1=1.200$. The other sizes follow in the same way:

| $D$ (nm) | $R_P$ (Ω) | $R_{AP}$ (Ω) | $T$ (%) | $1/T$ |
|---:|---:|---:|---:|---:|
| 20 | 28937 | 63662 | 120.00 | 0.8333 |
| 30 | 13263 | 30315 | 128.57 | 0.7778 |
| 40 | 7579 | 17684 | 133.33 | 0.7500 |
| 60 | 3423 | 8162 | 138.46 | 0.7222 |
| 100 | 1248 | 3032 | 142.86 | 0.7000 |

Even the 100 nm junction reads 7 percentage points below the intrinsic ratio. The sizes 20 and 100 nm alone give

$$
m=\frac{100-20}{100(0.7000)-20(0.8333)}
=\frac{80}{53.33}=1.500 .
$$

The fit to all five gives $c=0.66667$ and $s=3.3333$ nm, hence $m=150.00\,\%$ and $gr=s/[4(1+c)]=0.5000$ nm. The conductance difference is $18.85\ \mu\mathrm S$ at 20 nm and $471.24\ \mu\mathrm S$ at 100 nm, a factor of 25 for a fivefold diameter, as the $D^2$ law requires. These data were generated from the model, so their recovery confirms the algebra and says nothing yet about whether a sidewall film obeys the model.

That question was put to a numerical solution of current conservation in an axially symmetric pillar. It had a 1 nm barrier, 3 nm of metal on each side with conductivity $10^6$ S/m, and a sidewall film 1 nm thick with conductivity 100 S/m. Tunnelling was represented by purely vertical conduction in the barrier. Neither $g$ nor the perimeter law was put in explicitly. The film was, however, taken as uniform around the rim, ohmic and non-magnetic, so the calculation tests only the geometry of such a film and not whether a real redeposited layer, which may be patchy or magnetic, behaves in this way. The extra conductance due to the film, divided by $\pi D$, came out in the parallel state as 51.14, 50.54, 50.24, 49.94 and $49.70\ \mu\mathrm S/\mu\mathrm m$ from the smallest to the largest diameter. The antiparallel values were higher by $0.03\ \mu\mathrm S/\mu\mathrm m$. The perimeter law thus holds to about 3 % over this range. These values were obtained with a grid step of 0.2 nm and are not converged. Halving the step at 20 nm raised $g$ from 51.14 to $53.10\ \mu\mathrm S/\mu\mathrm m$. The error falls only in proportion to the step, because the field is singular where electrode, barrier and film meet. On meshes refined toward that corner $g$ settles at 55.1, 54.5, 54.2, 53.9 and $53.6\ \mu\mathrm S/\mu\mathrm m$, so the values above are about 7 % low at every diameter. The 3 % spread and the difference between the two states are almost unchanged.

The small rise of $g$ toward small diameters has a geometrical origin. A film of thickness $t$ around a disc has cross-section $\pi t(D+t)$, not $\pi tD$, which suggests $g(D)=g_0(1+\ell/D)$ with $\ell$ of the order of $t$. The values at 20 and 100 nm give $\ell\approx0.7$ nm. This adds a term $s\ell/D^2$ to $1/T$ and makes the plot slightly convex. A straight line fitted to it has too steep a slope and too low an intercept. The fitted slope was 3.441 nm, against 3.313 nm predicted from $g$ at 100 nm, and the recovered ratio was 150.30 %. On converged meshes the two slopes become 3.71 and 3.57 nm, while the ratio moves only to 150.32 %. The pair at 40 and 100 nm, where the curvature matters less, gave 150.05 %. Both values also contain a small opposite error: the two metal layers add $0.006\ \Omega\,\mu\mathrm m^2$ in series with the $10\ \Omega\,\mu\mathrm m^2$ of the barrier, which lowers the ratio by about 0.1 percentage point and partly offsets the effect of the curvature. For this film the finite thickness is thus a minor source of error in $m$.

Random error is more serious. Let $x_i=1/D_i$ and $y_i=1/T_i$ for $N$ junctions, with means $\bar x$ and $\bar y$. The unweighted least-squares line has slope $b=\sum_i(x_i-\bar x)y_i/\sum_j(x_j-\bar x)^2$ and intercept $\bar y-b\bar x$. Collecting the coefficient of each $y_i$ gives

$$
c=\sum_i w_iy_i,\qquad
w_i=\frac1N-\frac{\bar x(x_i-\bar x)}{\sum_j(x_j-\bar x)^2}. \tag{17}
$$

For the five diameters, in increasing order, the weights are $-0.441$, 0.024, 0.256, 0.488 and 0.674. The large junctions fix the level, and the smallest one corrects for the edge with the opposite sign.

A small error $\delta T_i$ changes $y_i$ by $-\delta T_i/T_i^2=-y_i\,\delta T_i/T_i$. If the errors are independent and each has relative standard deviation $\varepsilon$, their variances add. Since $m=1/c$ gives $|\delta m|=m^2|\delta c|$ to first order, the standard errors are

$$
\sigma_c=\varepsilon\Big[\sum_i(w_iy_i)^2\Big]^{1/2},
\qquad
\sigma_m=m^2\sigma_c. \tag{18}
$$

With $\varepsilon=2\,\%$ these are $\sigma_c=0.0144$ and $\sigma_m=2.25\times0.0144=0.032$, or 3.2 percentage points. In a test with 40 000 sets of Gaussian errors, the spread of the fitted intercepts agreed with $\sigma_c$ to within 3 %, and that of the recovered ratios agreed with $\sigma_m$ to within 5 %.

Systematic errors can be larger still. Let a resistance $R_s$, the same for all sizes, lie in series with the junction, as in a measurement that includes the leads. It cancels in $R_{AP}-R_P$ but adds to the denominator of $T$. The reciprocal of the measured ratio becomes

$$
\frac1{T_s}=\frac{R_P+R_s}{R_{AP}-R_P}
=\frac1T+\frac{R_s}{R_{AP}-R_P}. \tag{19}
$$

When the edge is negligible, $R_{AP}-R_P\simeq4rm/(\pi D^2)$, and the added term grows as $D^2$. It is largest in the junctions with the largest weight in the intercept. For $R_s=50\ \Omega$ it is 0.0014 at 20 nm and $50/1783=0.028$ at 100 nm. Weighted by (17), the five terms raise the intercept by 0.025, and the recovered ratio drops from 150 % to 144.6 %. Larger junctions shorten the extrapolation to $1/D=0$, but the term added by an uncorrected series resistance is larger in them. A resistance as large as the 50 Ω of this example should therefore be subtracted or kept outside the voltage contacts.

The diameter itself may be wrong. If the quoted value exceeds the electrical one by $\delta$, then in terms of the quoted $D$

$$
\frac1T=\frac1m+\frac s{D-\delta}
\simeq\frac1m+\frac sD+\frac{s\delta}{D^2},
$$

where the last form holds for $\delta\ll D$. The limit of large $D$ is still $1/m$, but the plot is convex and a straight fit overestimates $m$. With $\delta=2$ nm for every junction the fit gives 151.2 %. The curvature does not give warning of these errors: the largest residual from the fitted line is 0.002 for $\delta=2$ nm and 0.009 for $R_s=50\ \Omega$, below the scatter of about 0.015 in $1/T$ that 2 % errors produce.

The diameter can be avoided altogether when the shunt is state-independent and proportional to the perimeter, and all junctions have the same shape. Equation (6) gives $D=\sqrt{(G_P-G_{AP})/\kappa}$, and inserting this in (7) yields

$$
\frac1T=\frac1m+\frac{s\sqrt\kappa}{\sqrt{G_P-G_{AP}}}. \tag{20}
$$

A plot against $(G_P-G_{AP})^{-1/2}$ therefore has the same intercept and needs no measured size. It relies on $r$ and $m$ being common to all the junctions, since $\kappa$ contains both. It removes the error from the diameter but not that from series resistance, which still gives 144.8 % for $R_s=50\ \Omega$.

If the edge is state-dependent, dividing $G_{AP}$ by the difference (12) gives

$$
\frac1T=\frac1m\;
\frac{1+4g_{AP}r(1+m)/D}
{1+4(g_P-g_{AP})r(1+m)/(mD)} .
$$

The large-diameter limit is again $1/m$. To first order in $1/D$ the slope is

$$
\frac{4r(1+m)}m\left[g_{AP}-\frac{g_P-g_{AP}}m\right].
$$

For $g_P=50$ and $g_{AP}=45\ \mu\mathrm S/\mu\mathrm m$ the bracket is $45-5/1.5=41.7\ \mu\mathrm S/\mu\mathrm m$, which is 17 % below $g_P$. The straight fit nevertheless returns $m=149.9\,\%$. In this case the intercept is much more robust than the edge conductance inferred from the slope. This does not carry over to a strongly state-dependent edge: a rim of the barrier with the same $r$ but no magnetoresistance makes the straight fit return 154 % for a width of 1 nm and 172 % for 2 nm. For the edge with 50 and $45\ \mu\mathrm S/\mu\mathrm m$ the $D^2$ check is not very sensitive: the edge term in (12) is 1.7 % of $\kappa D^2$ at 20 nm, the same as the effect of an error of about 0.2 nm in that diameter.

An area-proportional leak shifts the intercept without bending the plot. With $g_ar=0.02$, a leak of 2 % of the parallel barrier conductance, (11) gives

$$
c=0.6667+0.02\times\frac{2.5}{1.5}=0.7000 ,
$$

and the fit returns 142.9 % with a perfectly straight plot. Independent evidence about the barrier is needed to exclude this error.

The ratio also depends on the voltage at which it is read. In a rough linear description, $m(V)=m(0)[1-V/(2V_{1/2})]$, where $V_{1/2}$ is the voltage at which the ratio has halved. If 150 % is the low-voltage value and $V_{1/2}=0.5$ V, then reading at 0.1 V gives an intrinsic ratio of 135 %. This figure depends on the assumed law: the form $m(0)/(1+V^2/V_{1/2}^2)$, also in common use, gives 144 %. When all sizes are read at this same voltage, the intercept gives the value at 0.1 V. Reading all sizes at one fixed current would put different voltages across them, and $m$ would no longer be common to the set.

At 0.1 V the field in a 1 nm barrier is 1 MV/cm, below the breakdown field of thin magnesium oxide barriers, which is very roughly 10 MV/cm. The barrier dissipates $V^2/r=10^9\ \mathrm{W/m^2}$ in the parallel state. If this heat leaves through 50 nm of material with thermal conductivity 10 W/(m K), the steady temperature rise is $10^9\times5\times10^{-8}/10=5$ K. The estimate takes one-dimensional heat flow and neglects the heat produced in the edge. The current density $V/r=10^{10}\ \mathrm{A/m^2}$ is of the same order as the critical density for spin-transfer switching of a thin free layer, roughly one to a few times $10^{10}\ \mathrm{A/m^2}$, so a lower reading voltage or an applied field may be needed to hold the state.

The chosen $r$, $m$ and diameters lie in the regime of memory junctions with CoFeB electrodes and an MgO barrier, for which resistance-area products of several $\Omega\,\mu\mathrm m^2$ and room-temperature ratios between 100 and 200 % are rough typical figures. The edge conductance is a chosen value, not a typical one, since it depends on how the pillar is etched and cleaned. Real sets of junctions depart from the model through series resistance, uncertain diameters, leaks through the barrier, and etch damage that can make $r$ and $m$ depend on size. For the magnitudes assumed here, the first three shift the recovered ratio by about $-5$, $+1$ and $-7$ percentage points. Size-dependent damage has been estimated only for the rim without magnetoresistance, where the shift can exceed all three. The effect of incomplete antiparallel alignment, or of thermal or spin-torque reversal during reading, which may matter in the smallest pillars, has not been estimated. The numerical output lists the recovered ratios for the first three effects.

## Values computed for the example and the checks

```
Input r = 10.0 ohm um^2, m = 150.0 %
Input g = 50.0 uS/um
D (nm), R_P (ohm), R_AP (ohm), T (%), 1/T, G_P-G_AP (uS)
   20   28937.3   63662.0  120.00  0.8333    18.85
   30   13262.9   30315.2  128.57  0.7778    42.41
   40    7578.8   17683.9  133.33  0.7500    75.40
   60    3422.7    8161.8  138.46  0.7222   169.65
  100    1248.3    3031.5  142.86  0.7000   471.24
Slope s = 3.3333 nm; intercept = 0.66667
Recovered intrinsic ratio = 150.00 %
Product g r from slope and intercept = 0.5000 nm
r from G_P data = 10.000 ohm um^2
g from G_P data = 50.000 uS/um
Random error assumed in each T = 2.0 % of T
Standard error of intercept = 0.0144
Standard error of m = 3.24 percentage points
Field solution of pillar with sidewall film:
Barrier 1.0 nm, film 1.0 nm, each metal 3.0 nm
Conductivity: film 100 S/m, metal 1.0e+06 S/m
D (nm), edge g in P (uS/um), edge g in AP (uS/um), T (%)
   20    51.14    51.17   119.35
   30    50.54    50.57   128.27
   40    50.24    50.27   133.16
   60    49.94    49.97   138.38
  100    49.70    49.73   142.80
Edge g at 20 nm, grid step halved = 53.10 uS/um
Fitted slope = 3.441 nm; predicted = 3.313 nm
Largest residual in 1/T = 0.00050
Recovered ratio, five diameters = 150.30 %
Recovered ratio, 40 and 100 nm only = 150.05 %
Ratio recovered by the line when a neglected effect is present:
Series resistance 50 ohm: 144.63 %
Diameter overstated by 2 nm: 151.24 %
Edge g in AP = 0.90 of P: 149.85 %
Area leak 0.02 of 1/r: 142.86 %
Rough inputs: read 0.10 V, half-ratio bias 0.50 V
Intrinsic ratio at read voltage (linear fall) = 135.0 %
Barrier field at read voltage = 1.00 MV/cm
Rough heat path 50 nm, 10 W/(m K)
Self-heating in P at steady read = 5.0 K
```
